**Side-mode suppression from photon balance**

A side mode below threshold, with spontaneous rate $R$ and net loss rate $\gamma$, holds $S_1=R/\gamma$ photons on average, so the suppression ratio is $10\log_{10}(S_0\gamma/R)$, where $S_0$ is the mean main-mode photon number. For $S_0=10^5$, $R=10^{12}\ \mathrm{s^{-1}}$ and $\gamma=10^{10}\ \mathrm{s^{-1}}$ the program prints 100 side-mode photons and 30.00 dB. It solves the photon-number master equation numerically and asserts that the mean, the rms fluctuation and the probability of at least 1000 photons agree with the formulas. It also integrates the carrier and two-mode rate equations from turn-on and asserts the predicted photon ratio at three pump levels. Further assertions compare the shifted-gain formula with this integration for gain compression and for heating by 10 K and 30 K, to within 0.03 dB. The output shows the suppression falling to 23.23 dB after 30 K of heating in this model. With the side-mode gain raised by 3%, beyond the critical 2.00%, the side mode takes over the lasing.

## Program and output

```python
"""
Side-mode suppression of a laser.
Result under test: a side mode below threshold, fed by spontaneous emission
at rate R and having net loss rate gamma (cavity loss minus gain), holds
S1 = R/gamma photons on average, so that the suppression ratio is
SMSR = 10 log10(S0*gamma/R), with S0 the mean main-mode photon number.
Symbols: kappa0, kappa1 = cavity loss rates of main and side mode,
G = stimulated gain rate, delta0 = R/S0 = main-mode net loss rate.
All rates inside the program are in 1/ns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.stats import poisson

# Given numbers
S0 = 1.0e5
R = 1.0e12 * 1e-9
gamma = 1.0e10 * 1e-9

# Rough typical parameters of a 1550 nm distributed-feedback laser
kappa0 = 500.0              # main-mode cavity loss, 1/ns
mirror0 = 250.0             # mirror part of that loss, 1/ns
tau = 1.0                   # carrier lifetime, ns
gain_slope = 1.0e-5         # gain rate per carrier, 1/ns
N_threshold = 1.5e8         # carriers at which gain equals kappa0
wavelength = 1550.0         # nm
mode_spacing = 1.0          # nm
temperature = 300.0         # K
active_volume = 1.0e-10     # cm^3
confinement = 0.3
compression = 1.5e-17       # gain compression coefficient, cm^3
gain_half_width = 40.0      # nm, from gain peak to zero of the parabola
relative_drift = 0.4        # nm/K, gain peak relative to the modes

# Derived formulas
S1 = R / gamma
smsr = 10 * np.log10(S0 * gamma / R)
delta0 = R / S0
G = kappa0 - delta0
kappa1 = G + gamma
extra_loss = kappa1 - kappa0


def smsr_with_gain_change(f):
    """SMSR in dB when the side-mode gain is (1+f) times the main gain."""
    return 10 * np.log10(S0 * (kappa1 - G * (1 + f)) / R)


# Test 1: photon-number master equation of the side mode, solved numerically
n_max = 4000
n = np.arange(n_max + 1)
absorption = R - G
up = R * (n + 1.0)
up[-1] = 0.0
down = (absorption + kappa1) * n


def probability_flow(p):
    flow = -(up + down) * p
    flow[1:] += up[:-1] * p[:-1]
    flow[:-1] += down[1:] * p[1:]
    return flow


# an arbitrary non-stationary distribution must obey dS1/dt = R - gamma*S1
trial_mean = 40.0
trial_rate = np.sum(n * probability_flow(poisson.pmf(n, trial_mean)))
assert abs(trial_rate - (R - gamma * trial_mean)) < 1e-5 * R

bands = np.zeros((3, n_max))
bands[0, 1:] = down[2:]
bands[1] = -(up + down)[1:]
bands[2, :-1] = up[1:-1]
source = np.zeros(n_max)
source[0] = -up[0]
P = np.concatenate(([1.0], solve_banded((1, 1), bands, source)))
P /= P.sum()
mean_master = np.sum(n * P)
rms_master = np.sqrt(np.sum((n - mean_master) ** 2 * P))
r = R / (R + gamma)
n_20dB = int(round(S0 / 100))
tail_master = P[n_20dB:].sum()
assert abs(mean_master / S1 - 1) < 1e-6
assert abs(rms_master / np.sqrt(S1 * (S1 + 1)) - 1) < 1e-6
assert abs(tail_master / r ** n_20dB - 1) < 1e-5

# Test 2: carriers and two modes integrated in time from turn-on
stimulated_pump = G * (S0 + S1) - delta0 / gain_slope / tau


def settle(pump_factor, f=0.0):
    """Final (excess carriers, main photons, side photons) after 40 ns."""
    pump = N_threshold / tau + pump_factor * stimulated_pump

    def rates(t, y):
        x, main, side = y
        g_main = kappa0 + gain_slope * x
        g_side = g_main * (1 + f)
        return [pump - (N_threshold + x) / tau - g_main * main - g_side * side,
                (g_main - kappa0) * main + R,
                (g_side - kappa1) * side + R]

    sol = solve_ivp(rates, (0.0, 40.0), [-5.0e6, 100.0, 100.0],
                    method="LSODA", rtol=1e-9, atol=1e-6)
    assert sol.success
    return sol.y[:, -1]


pump_results = []
for factor in (0.5, 1.0, 2.0):
    x, main, side = settle(factor)
    assert abs(main / side / (1 + extra_loss * main / R) - 1) < 1e-4
    assert abs(-gain_slope * x / (R / main) - 1) < 1e-3
    pump_results.append((factor, main, side, 10 * np.log10(main / side)))
assert abs(pump_results[1][1] / S0 - 1) < 1e-4
assert abs(pump_results[1][2] / S1 - 1) < 1e-4
assert abs(pump_results[1][3] - smsr) < 1e-3
assert abs(pump_results[2][3] - pump_results[1][3] - 3.01) < 0.05

# Neglected effects for the numbers of the example
f_compression = compression * confinement * S0 / active_volume


def gain_change_by_heating(kelvin):
    """Side mode lies one spacing nearer to the displaced gain peak."""
    offset = relative_drift * kelvin
    main_gain = 1 - (offset / gain_half_width) ** 2
    side_gain = 1 - ((offset - mode_spacing) / gain_half_width) ** 2
    return side_gain / main_gain - 1


f_10K = gain_change_by_heating(10.0)
f_30K = gain_change_by_heating(30.0)
# the shifted-gain formula ignores the few photons taken from the main mode,
# which is below 0.5 percent or 0.02 dB here
for f in (f_compression, f_10K, f_30K):
    x, main, side = settle(1.0, f)
    assert abs(10 * np.log10(main / side) - smsr_with_gain_change(f)) < 0.03

# beyond the critical gain change the side mode must take over the lasing
f_critical = gamma / G
f_takeover = 0.03
assert f_takeover > f_critical
x, main_lost, side_won = settle(1.0, f_takeover)
assert side_won > 100 * main_lost

photon_energy = const.h * const.c / (wavelength * 1e-9)
mirror1 = mirror0 + extra_loss
power_main = photon_energy * mirror0 * 1e9 * S0
power_side = photon_energy * mirror1 * 1e9 * S1
outcoupling_dB = 10 * np.log10(mirror1 / mirror0)
energy_dB = 10 * np.log10((wavelength + mode_spacing) / wavelength)
thermal = 1 / np.expm1(photon_energy / (const.k * temperature))
current = const.e * 1e9 * (N_threshold / tau + stimulated_pump)
current_threshold = const.e * 1e9 * N_threshold / tau
assert thermal < 1e-6 and energy_dB < outcoupling_dB

print(f"Main-mode photons S0: {S0:.0f}")
print(f"Side-mode spontaneous rate R: {R*1e9:.3e} 1/s")
print(f"Side-mode net loss rate gamma: {gamma*1e9:.3e} 1/s")
print(f"Side-mode photons R/gamma: {S1:.2f}")
print(f"Photon ratio S0/S1: {S0/S1:.1f}")
print(f"SMSR: {smsr:.2f} dB")
print(f"Side-mode response time 1/gamma: {1/gamma:.3f} ns")
print(f"Main-mode cavity loss kappa0: {kappa0*1e9:.4e} 1/s")
print(f"Mirror part of kappa0: {mirror0*1e9:.4e} 1/s")
print(f"Main-mode net loss delta0: {delta0*1e9:.3e} 1/s")
print(f"Gain rate G: {G*1e9:.4e} 1/s")
print(f"Absorption rate A = R - G: {absorption*1e9:.4e} 1/s")
print(f"Side-mode cavity loss kappa1: {kappa1*1e9:.4e} 1/s")
print(f"Extra side-mode loss Delta: {extra_loss*1e9:.3e} 1/s")
print(f"Ratio R/G: {R/G:.3f}")
print(f"Photons with no net gain R/kappa1: {R/kappa1:.2f}")
print(f"Gain enhancement kappa1/gamma: {kappa1/gamma:.1f}")
print(f"SMSR cost of that gain: {10*np.log10(kappa1/gamma):.1f} dB")
print(f"Master equation, mean side photons: {mean_master:.3f}")
print(f"Master equation, rms fluctuation: {rms_master:.2f} photons")
print(f"Ratio r = R/(R+gamma): {r:.5f}")
print(f"Side photons for 20 dB: {n_20dB}")
print(f"Probability of 20 dB or worse: {tail_master:.2e}")
print(f"Carrier lifetime: {tau:.1f} ns")
print(f"Gain slope per carrier: {gain_slope*1e9:.1e} 1/s")
print(f"Carriers at threshold: {N_threshold:.2e}")
print(f"Threshold current: {current_threshold*1e3:.1f} mA")
print(f"Operating current: {current*1e3:.1f} mA")
for factor, main, side, ratio in pump_results:
    print(f"Pump excess x{factor:.1f}: S0 = {main:.0f}, "
          f"S1 = {side:.2f}, SMSR = {ratio:.2f} dB")
print(f"Wavelength: {wavelength:.0f} nm; mode spacing: {mode_spacing:.1f} nm")
print(f"Main-mode output power: {power_main*1e3:.2f} mW")
print(f"Side-mode output power: {power_side*1e6:.2f} uW")
print(f"SMSR lost by side-mode out-coupling: {outcoupling_dB:.2f} dB")
print(f"Photon-energy effect on SMSR: {energy_dB:.4f} dB")
print(f"Compression coefficient: {compression:.1e} cm^3")
print(f"Active volume: {active_volume:.1e} cm^3")
print(f"Confinement factor: {confinement:.1f}")
print(f"Main-mode gain compression: {100*f_compression:.2f} %")
print(f"SMSR if only main compressed: "
      f"{smsr_with_gain_change(f_compression):.2f} dB")
print(f"Gain half-width: {gain_half_width:.0f} nm")
print(f"Relative drift of gain peak: {relative_drift:.1f} nm/K")
for kelvin, f in ((10, f_10K), (30, f_30K)):
    print(f"Heating {kelvin} K: side gain +{100*f:.2f} %, "
          f"SMSR = {smsr_with_gain_change(f):.2f} dB")
print(f"Critical side-gain rise gamma/G: {100*f_critical:.2f} %")
print(f"Side gain +{100*f_takeover:.0f} %: main {main_lost:.0f}, "
      f"side {side_won:.0f} photons")
print(f"Thermal photons per mode at {temperature:.0f} K: {thermal:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Main-mode photons S0: 100000
Side-mode spontaneous rate R: 1.000e+12 1/s
Side-mode net loss rate gamma: 1.000e+10 1/s
Side-mode photons R/gamma: 100.00
Photon ratio S0/S1: 1000.0
SMSR: 30.00 dB
Side-mode response time 1/gamma: 0.100 ns
Main-mode cavity loss kappa0: 5.0000e+11 1/s
Mirror part of kappa0: 2.5000e+11 1/s
Main-mode net loss delta0: 1.000e+07 1/s
Gain rate G: 4.9999e+11 1/s
Absorption rate A = R - G: 5.0001e+11 1/s
Side-mode cavity loss kappa1: 5.0999e+11 1/s
Extra side-mode loss Delta: 9.990e+09 1/s
Ratio R/G: 2.000
Photons with no net gain R/kappa1: 1.96
Gain enhancement kappa1/gamma: 51.0
SMSR cost of that gain: 17.1 dB
Master equation, mean side photons: 100.000
Master equation, rms fluctuation: 100.50 photons
Ratio r = R/(R+gamma): 0.99010
Side photons for 20 dB: 1000
Probability of 20 dB or worse: 4.77e-05
Carrier lifetime: 1.0 ns
Gain slope per carrier: 1.0e+04 1/s
Carriers at threshold: 1.50e+08
Threshold current: 24.0 mA
Operating current: 32.1 mA
Pump excess x0.5: S0 = 49954, S1 = 99.90, SMSR = 26.99 dB
Pump excess x1.0: S0 = 100000, S1 = 100.00, SMSR = 30.00 dB
Pump excess x2.0: S0 = 200095, S1 = 100.05, SMSR = 33.01 dB
Wavelength: 1550 nm; mode spacing: 1.0 nm
Main-mode output power: 3.20 mW
Side-mode output power: 3.33 uW
SMSR lost by side-mode out-coupling: 0.17 dB
Photon-energy effect on SMSR: 0.0028 dB
Compression coefficient: 1.5e-17 cm^3
Active volume: 1.0e-10 cm^3
Confinement factor: 0.3
Main-mode gain compression: 0.45 %
SMSR if only main compressed: 28.89 dB
Gain half-width: 40 nm
Relative drift of gain peak: 0.4 nm/K
Heating 10 K: side gain +0.44 %, SMSR = 28.92 dB
Heating 30 K: side gain +1.58 %, SMSR = 23.23 dB
Critical side-gain rise gamma/G: 2.00 %
Side gain +3 %: main 205, side 98894 photons
Thermal photons per mode at 300 K: 3.7e-14
ALL CHECKS PASSED
```
